# Why the Lightest Transport Mass Need Not Maximize Ultrascaled Transistor Current: test program

```python
"""
Result under test: at fixed OFF current and supply, the lightest transport mass
need not maximize the ON current of a ballistic double-gate channel.
(a) With equal in-plane masses m, the degenerate no-tunnelling optimum is
    m_opt = pi*hbar^2*C/q^2  (C = total gate capacitance per area, one valley).
(b) With fixed transverse mass my and no tunnelling, lighter mx always wins.
(c) Source-drain tunnelling produces an optimum in mx even at fixed my.
U = barrier top relative to source Fermi level (eV); L = barrier width at that
level (m); J = current per width (A/m, numerically equal to uA/um).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
VDD = 0.6               # gate swing and drain bias, V
JOFF = 0.01             # A/m
CET = 0.8e-9            # capacitance-equivalent thickness per gate, m
CAP = 2 * 3.9 * const.epsilon_0 / CET
DEPTH = 0.4             # source Fermi level above source band edge, eV
DE = 0.002              # energy step, eV
LENGTH = 10e-9
LIGHT, OXIDE = 0.05, 0.20   # masses in m0; OXIDE is a rough In2O3 value

t_nodes = np.arange(0, 8.4, 0.04)
t_weights = np.full(t_nodes.size, 0.04)
t_weights[0] = 0.02


def fermi_minus_half(eta):
    occupation = expit(np.asarray(eta)[:, None] - t_nodes**2)
    return 2 / np.sqrt(np.pi) * occupation @ t_weights


def fermi_half(eta):
    occupation = expit(np.asarray(eta)[:, None] - t_nodes**2)
    return 4 / np.sqrt(np.pi) * occupation @ (t_weights * t_nodes**2)


class Channel:
    """Masses passed to methods are in units of m0, energies in eV."""

    def __init__(self, length=LENGTH, temperature=300.0):
        self.length = length
        self.kt = kB * temperature / q
        self.energy = np.arange(-DEPTH + DE / 2, 1.2, DE)
        self.supply = (fermi_minus_half(-self.energy / self.kt)
                       - fermi_minus_half((-VDD - self.energy) / self.kt))

    def prefactor(self, my):
        return (q**2 * np.sqrt(2 * np.pi * my * m0 * self.kt * q)
                / (2 * np.pi**2 * hbar**2))

    def thermionic(self, top, my):
        source, drain = fermi_half([-top / self.kt, (-VDD - top) / self.kt])
        return self.prefactor(my) * self.kt * (source - drain)

    def transmission(self, top, mx):
        quantum = hbar * np.sqrt(8 * top * q / (mx * m0)) / self.length / q
        return expit(2 * np.pi * (self.energy - top) / quantum)

    def current(self, top, mx, my, tunnel=True):
        if not tunnel or top <= 0:
            return self.thermionic(top, my)
        return (self.prefactor(my) * DE
                * np.sum(self.transmission(top, mx) * self.supply))

    def density(self, top, mx, my):
        filling = (np.logaddexp(0, -top / self.kt)
                   + np.logaddexp(0, (-VDD - top) / self.kt))
        return (np.sqrt(mx * my) * m0 * self.kt * q
                / (2 * np.pi * hbar**2) * filling)

    def off_barrier(self, mx, my, tunnel=True):
        return brentq(lambda u: np.log(self.current(u, mx, my, tunnel) / JOFF),
                      0.02, 6.0)

    def drive(self, mx, my, tunnel=True, off=None, swing=VDD):
        if off is None:
            off = self.off_barrier(mx, my, tunnel)
        n_off = self.density(off, mx, my)

        def balance(u):
            return (swing - (off - u)
                    - q * (self.density(u, mx, my) - n_off) / CAP)
        # With negligible charge the root lies at off - swing itself, so the
        # bracket starts slightly lower, where the balance is negative.
        top = brentq(balance, off - swing - 1e-6, off)
        n = self.density(top, mx, my)
        j = self.current(top, mx, my, tunnel)
        return {"J": j, "on": top, "off": off, "n": n, "v": j / (q * n)}


def best_mass(function):
    grid = np.geomspace(0.02, 1.0, 40)
    values = np.array([function(m) for m in grid])
    i = int(np.argmax(values))
    assert 0 < i < len(grid) - 1
    fit = minimize_scalar(lambda s: -function(np.exp(s)), method="bounded",
                          bounds=(np.log(grid[i - 1]), np.log(grid[i + 1])),
                          options={"xatol": 1e-5})
    return float(np.exp(fit.x))


channel = Channel()

# Density and current from a direct sum over momentum states.
mx, my, top = 0.1, 0.3, -0.1
points = 1500
kx_max = np.sqrt(2 * mx * m0 * q) / hbar
ky_max = np.sqrt(2 * my * m0 * q) / hbar
kx = (np.arange(points) + 0.5)[:, None] * kx_max / points
ky = (np.arange(points) + 0.5)[None, :] * ky_max / points
state_energy = top + hbar**2 * (kx**2 / mx + ky**2 / my) / (2 * m0 * q)
f_source = expit(-state_energy / channel.kt)
f_drain = expit((-VDD - state_energy) / channel.kt)
cell = 2 * 2 / (2 * np.pi)**2 * kx_max * ky_max / points**2
n_sum = cell * np.sum(f_source + f_drain)
j_sum = q * cell * np.sum(hbar * kx / (mx * m0) * (f_source - f_drain))
assert abs(n_sum / channel.density(top, mx, my) - 1) < 1e-4
assert abs(j_sum / channel.thermionic(top, my) - 1) < 1e-4
del state_energy, f_source, f_drain

# Zero-temperature optimum from quadrature over the occupied half disc.
nodes, weights = np.polynomial.legendre.leggauss(20)


def half_disc(mass, fermi_energy):
    k_fermi = np.sqrt(2 * mass * m0 * fermi_energy * q) / hbar
    radius = k_fermi * (nodes + 1) / 2
    radial_weight = weights * k_fermi / 2
    angle = nodes * np.pi / 2
    angle_weight = weights * np.pi / 2
    measure = 2 / (2 * np.pi)**2
    n = measure * np.sum(radial_weight * radius) * np.sum(angle_weight)
    j = (q * measure * hbar / (mass * m0)
         * np.sum(radial_weight * radius**2)
         * np.sum(angle_weight * np.cos(angle)))
    return n, j


def cold_current(mass, overdrive=0.35):
    level = brentq(lambda e: CAP * (overdrive - e)
                   - q * half_disc(mass, e)[0], 1e-9, overdrive)
    return half_disc(mass, level)[1]


cold_best = best_mass(cold_current)
cold_formula = np.pi * hbar**2 * CAP / q**2 / m0
assert abs(cold_best / cold_formula - 1) < 1e-3

# Inverted-parabola transmission from the Schroedinger equation.


def parabola_transmission(reduced_energy, edge=12.0):
    k = np.sqrt(edge**2 + 2 * reduced_energy)
    slope = edge / k
    psi = 1 / np.sqrt(k) + 0j
    dpsi = (1j * k - slope / (2 * k)) * psi
    result = solve_ivp(
        lambda y, s: [s[1], -(y**2 + 2 * reduced_energy) * s[0]],
        (edge, -edge), [psi, dpsi], method="DOP853", rtol=1e-9, atol=1e-11)
    psi, dpsi = result.y[:, -1]
    incident = (np.sqrt(k) * psi / 2
                + (dpsi - slope / (2 * k) * psi) / (2j * np.sqrt(k)))
    return 1 / abs(incident)**2


for reduced in (-1.0, -0.5, 0.0, 0.3):
    assert abs(parabola_transmission(reduced)
               / expit(2 * np.pi * reduced) - 1) < 2e-3

# Boltzmann enhancement factor against the full Fermi current.
test_mass, test_top = 0.4, 0.27
test_quantum = (hbar * np.sqrt(8 * test_top * q / (test_mass * m0))
                / LENGTH / q)
theta = test_quantum / (2 * channel.kt)
enhancement = (channel.current(test_top, test_mass, test_mass)
               / channel.thermionic(test_top, test_mass))
assert abs(enhancement / (theta / np.sin(theta)) - 1) < 0.01

# Separate density-of-states and tunnelling effects.
iso_classical = best_mass(lambda m: channel.drive(m, m, False)["J"])
iso_tunnel = best_mass(lambda m: channel.drive(m, m)["J"])
fixed_tunnel = best_mass(lambda m: channel.drive(m, OXIDE)["J"])
scan = np.geomspace(0.02, 1.0, 30)
fixed_classical = [channel.drive(m, OXIDE, False) for m in scan]
assert np.all(np.diff([r["J"] for r in fixed_classical]) < 0)
assert all(r["on"] > -DEPTH for r in fixed_classical)
assert abs(iso_classical / cold_formula - 1) < 0.30
assert iso_tunnel > iso_classical
very_light = channel.drive(0.02, 0.02, False)
classical_peak = channel.drive(iso_classical, iso_classical, False)
assert very_light["on"] > -DEPTH
assert very_light["v"] > classical_peak["v"]
assert very_light["J"] < classical_peak["J"]

lengths = np.array([6, 8, 10, 15, 20]) * 1e-9
length_optima = []
for length in lengths:
    device = Channel(length)
    length_optima.append(best_mass(lambda m: device.drive(m, m)["J"]))
assert np.all(np.diff(length_optima) < 0)

main = {m: channel.drive(m, m) for m in (LIGHT, OXIDE)}
assert main[LIGHT]["v"] > main[OXIDE]["v"]
assert main[LIGHT]["J"] < main[OXIDE]["J"]


def leakage_details(mass):
    u = main[mass]["off"]
    spectrum = channel.transmission(u, mass) * channel.supply
    mean = np.sum(spectrum * channel.energy) / np.sum(spectrum)
    share = np.sum(spectrum[channel.energy < u]) / np.sum(spectrum)
    step = 0.001
    decades = np.log10(channel.current(u - step, mass, mass)
                       / channel.current(u + step, mass, mass))
    return mean, share, 2 * step / decades * 1000


details = {m: leakage_details(m) for m in main}
assert details[LIGHT][0] < main[LIGHT]["off"] / 2
assert details[OXIDE][0] > main[OXIDE]["off"] / 2

# Wave propagation through the truncated barrier, with optional drain bias.


def sliced_current(top, mass, shape_bias):
    left_curve = 8 * top / LENGTH**2
    right_curve = 8 * (top + shape_bias) / LENGTH**2
    left = np.sqrt(2 * (top + DEPTH) / left_curve)
    right = np.sqrt(2 * (top + shape_bias + DEPTH) / right_curve)
    edges = np.linspace(-left, right, 301)
    middle = (edges[1:] + edges[:-1]) / 2
    width = edges[1] - edges[0]
    potential = top - np.where(middle < 0, left_curve,
                               right_curve) * middle**2 / 2
    scale = np.sqrt(2 * mass * m0 * q) / hbar
    energy = channel.energy
    k = scale * np.sqrt(energy[None, :] - potential[:, None] + 0j)
    cosine, sine = np.cos(k * width), np.sin(k * width)
    k_left = scale * np.sqrt(energy + DEPTH)
    k_right = scale * np.sqrt(energy + DEPTH + shape_bias)
    psi, dpsi = np.ones(energy.size, complex), 1j * k_right
    for j in range(len(middle) - 1, -1, -1):
        psi, dpsi = (psi * cosine[j] - dpsi * sine[j] / k[j],
                     psi * k[j] * sine[j] + dpsi * cosine[j])
    incident = (psi + dpsi / (1j * k_left)) / 2
    transmitted = k_right / k_left / abs(incident)**2
    return channel.prefactor(mass) * DE * np.sum(transmitted * channel.supply)


wave_ratio = {m: sliced_current(main[m]["off"], m, 0.0) / JOFF for m in main}
assert abs(np.log(wave_ratio[OXIDE])) < 0.3
assert abs(np.log(wave_ratio[LIGHT])) < 0.7
biased = {}
for m in main:
    u = brentq(lambda x: np.log(sliced_current(x, m, VDD) / JOFF),
               0.1, 2.5, xtol=1e-5)
    biased[m] = channel.drive(m, m, off=u)
assert biased[LIGHT]["J"] < biased[OXIDE]["J"]

# Rough estimates of other neglected effects, from rough material inputs.
# The scale-length formula for gate-control loss is optimistic: the lowest
# two-dimensional mode of the potential gives about 15 % for these inputs.
# The subband spacing is the parabolic value; nonparabolicity lowers it.
mobility, gap, permittivity, film = 50e-4, 2.8, 9.0, 3e-9
tau = mobility * OXIDE * m0 / q
resistance = 50e-6      # ohm m, source side
hot = Channel(temperature=358.0)
scattered, resistive, heated = {}, {}, {}
for m, r in main.items():
    level = max(-r["on"], channel.kt)
    free_path = np.pi / 2 * np.sqrt(2 * level * q / (m * m0)) * tau
    critical = LENGTH / 2 * np.sqrt(level / VDD)
    passed = free_path / (free_path + critical)
    scattered[m] = r["J"] * passed / (2 - passed)
    resistive[m] = brentq(
        lambda j: channel.drive(m, m, off=r["off"],
                                swing=VDD - j * resistance)["J"] - j,
        0, 0.95 * VDD / resistance)
    heated[m] = hot.drive(m, m)["J"]
oxide = main[OXIDE]
alpha = (1 - OXIDE)**2 / gap
on_mass = OXIDE * (1 + 2 * alpha * max(-oxide["on"], 0))
barrier_mass = OXIDE * (1 - oxide["off"] / gap)
nonparabolic = channel.drive(
    on_mass, on_mass, off=channel.off_barrier(barrier_mass, OXIDE))["J"]
subband_gap = 3 * (np.pi * hbar / film)**2 / (2 * OXIDE * m0 * q)
scale_length = np.sqrt(permittivity * film * CET / (2 * 3.9))
gate_loss = 1 / np.cosh(LENGTH / (2 * scale_length))
crossover = (2 * hbar**2 * oxide["off"] * q
             / (np.pi * channel.kt * q * LENGTH)**2 / m0)

print(f"Inputs: L={LENGTH*1e9:.0f} nm, CET={CET*1e9:.1f} nm/gate, T=300 K")
print(f"Inputs: VDD=VD={VDD:.1f} V, Joff={JOFF*1000:.0f} nA/um")
print(f"Source Fermi depth: {DEPTH:.1f} eV; kT: {channel.kt*1000:.2f} meV")
print(f"Total gate capacitance: {CAP*100:.2f} uF/cm2")
print(f"Cold optimum, formula / numerical: {cold_formula:.4f} / "
      f"{cold_best:.4f} m0")
print(f"300 K isotropic optimum, no tunnelling: {iso_classical:.3f} m0")
print(f"300 K isotropic optimum, tunnelling: {iso_tunnel:.3f} m0")
print(f"Optimum mx at my={OXIDE:.2f} m0, tunnelling: {fixed_tunnel:.3f} m0")
print(f"No tunnelling, my={OXIDE:.2f}: J at mx=0.02 / 1.00 m0: "
      f"{fixed_classical[0]['J']:.0f} / {fixed_classical[-1]['J']:.0f} uA/um")
print(f"No tunnelling, m=0.02 m0: J={very_light['J']:.0f} uA/um, "
      f"v={very_light['v']/1e5:.2f}e7 cm/s")
print(f"No tunnelling, optimum: J={classical_peak['J']:.0f} uA/um, "
      f"v={classical_peak['v']/1e5:.2f}e7 cm/s")
for m in (0.05, 0.10, 0.20, 0.40):
    print(f"m={m:.2f} m0: J without / with tunnelling = "
          f"{channel.drive(m, m, False)['J']:.0f} / "
          f"{channel.drive(m, m)['J']:.0f} uA/um")
for m, r in main.items():
    mean, share, swing = details[m]
    print(f"m={m:.2f}: U_off={r['off']:.3f} eV, U_on={r['on']:.3f} eV")
    print(f"m={m:.2f}: n_on={r['n']/1e16:.2f}e12 cm-2, "
          f"v_inj={r['v']/1e5:.2f}e7 cm/s")
    print(f"m={m:.2f}: mean leakage energy={mean:.3f} eV, "
          f"below-top share={100*share:.1f} %")
    print(f"m={m:.2f}: swing at OFF={swing:.1f} mV/decade")
print(f"ON current ratio, {OXIDE:.2f} to {LIGHT:.2f} m0: "
      f"{main[OXIDE]['J']/main[LIGHT]['J']:.2f}")
print(f"Crossover mass at In2O3-like U_off: {crossover:.3f} m0")
print(f"Enhancement at m={test_mass:.1f} m0, U={test_top:.2f} eV: "
      f"full {enhancement:.3f}, formula {theta/np.sin(theta):.3f}")
for length, mass in zip(lengths, length_optima):
    print(f"Isotropic optimum at L={length*1e9:.0f} nm: {mass:.3f} m0")
print("Neglected effects (currents listed for 0.05 / 0.20 m0):")
for label, result in (
        ("Drain-thinned barrier", {m: r["J"] for m, r in biased.items()}),
        ("Scattering, equal relaxation time", scattered),
        ("Source resistance 50 ohm um", resistive),
        ("Operation at 358 K", heated)):
    print(f"{label}: {result[LIGHT]:.0f} / {result[OXIDE]:.0f} uA/um")
print(f"Drain-thinned U_off: {biased[LIGHT]['off']:.3f} / "
      f"{biased[OXIDE]['off']:.3f} eV")
print(f"Sliced-wave / parabola leakage: {wave_ratio[LIGHT]:.3f} / "
      f"{wave_ratio[OXIDE]:.3f}")
print(f"Rough mobility: {mobility*1e4:.0f} cm2/Vs; time: {tau*1e15:.2f} fs")
print(f"Rough gap: {gap:.1f} eV; nonparabolic J: {nonparabolic:.0f} uA/um")
print(f"Subband spacing in {film*1e9:.0f} nm film: {subband_gap:.3f} eV")
print(f"Rough relative permittivity: {permittivity:.0f}; "
      f"gate-control loss: {100*gate_loss:.1f} %")
print(f"Lower bound on gap against band-to-band tunnelling, 0.05 / 0.20 m0: "
      f"{main[LIGHT]['off']+VDD:.2f} / {oxide['off']+VDD:.2f} eV")
print("checks complete")
```

Running it gives:

```
Inputs: L=10 nm, CET=0.8 nm/gate, T=300 K
Inputs: VDD=VD=0.6 V, Joff=10 nA/um
Source Fermi depth: 0.4 eV; kT: 25.85 meV
Total gate capacitance: 8.63 uF/cm2
Cold optimum, formula / numerical: 0.1290 / 0.1290 m0
300 K isotropic optimum, no tunnelling: 0.112 m0
300 K isotropic optimum, tunnelling: 0.158 m0
Optimum mx at my=0.20 m0, tunnelling: 0.107 m0
No tunnelling, my=0.20: J at mx=0.02 / 1.00 m0: 5505 / 1763 uA/um
No tunnelling, m=0.02 m0: J=2440 uA/um, v=10.54e7 cm/s
No tunnelling, optimum: J=3453 uA/um, v=3.77e7 cm/s
m=0.05 m0: J without / with tunnelling = 3159 / 1662 uA/um
m=0.10 m0: J without / with tunnelling = 3446 / 2920 uA/um
m=0.20 m0: J without / with tunnelling = 3270 / 3063 uA/um
m=0.40 m0: J without / with tunnelling = 2648 / 2570 uA/um
m=0.05: U_off=0.367 eV, U_on=-0.195 eV
m=0.05: n_on=2.04e12 cm-2, v_inj=5.08e7 cm/s
m=0.05: mean leakage energy=0.061 eV, below-top share=99.5 %
m=0.05: swing at OFF=135.3 mV/decade
m=0.20: U_off=0.272 eV, U_on=-0.185 eV
m=0.20: n_on=7.71e12 cm-2, v_inj=2.48e7 cm/s
m=0.20: mean leakage energy=0.263 eV, below-top share=56.9 %
m=0.20: swing at OFF=63.6 mV/decade
ON current ratio, 0.20 to 0.05 m0: 1.84
Crossover mass at In2O3-like U_off: 0.063 m0
Enhancement at m=0.4 m0, U=0.27 eV: full 1.311, formula 1.311
Isotropic optimum at L=6 nm: 0.279 m0
Isotropic optimum at L=8 nm: 0.194 m0
Isotropic optimum at L=10 nm: 0.158 m0
Isotropic optimum at L=15 nm: 0.129 m0
Isotropic optimum at L=20 nm: 0.121 m0
Neglected effects (currents listed for 0.05 / 0.20 m0):
Drain-thinned barrier: 494 / 2883 uA/um
Scattering, equal relaxation time: 1076 / 1466 uA/um
Source resistance 50 ohm um: 1119 / 1886 uA/um
Operation at 358 K: 1288 / 2351 uA/um
Drain-thinned U_off: 0.503 / 0.286 eV
Sliced-wave / parabola leakage: 0.917 / 1.005
Rough mobility: 50 cm2/Vs; time: 5.69 fs
Rough gap: 2.8 eV; nonparabolic J: 3000 uA/um
Subband spacing in 3 nm film: 0.627 eV
Rough relative permittivity: 9; gate-control loss: 9.9 %
Lower bound on gap against band-to-band tunnelling, 0.05 / 0.20 m0: 0.97 / 0.87 eV
checks complete
```
